# Saturation uptake of a self-limiting surface reaction from two pulses: test program

```python
"""
Saturation uptake from two pulses of a self-limiting surface reaction.

Result under test: if du/dt = k (U - u) and u(0) = 0, the uptakes u1 and u2
after pulses t and 2t on identical bare surfaces give
    U = u1^2 / (2 u1 - u2).
U: saturation uptake (atoms/nm^2), k: rate constant (1/s),
x = exp(-k t): fraction of the capacity still free after the first pulse.
The example is a cadmium pulse on tellurium-terminated CdTe(001).
Readings are chosen round values; regime values are rough.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def capacity_from_pair(u1, u2):
    return u1**2 / (2*u1 - u2)


def integrate_uptake(rate, duration, start=0.0):
    """Integrate du/dt = rate(u) numerically and return the final u."""
    sol = solve_ivp(lambda time, u: rate(u), (0.0, duration), [start],
                    method="DOP853", rtol=1e-11, atol=1e-13)
    assert sol.success
    return sol.y[0, -1]


rng = np.random.default_rng(12345)

# The formula against integrated rate equations, short to long pulses
worst = 0.0
for true_cap in (0.7, 2.4, 9.0):
    for kt in (0.1, 0.5, 1.0, 3.0):
        first = integrate_uptake(lambda u: kt*(true_cap - u), 1.0)
        second = integrate_uptake(lambda u: kt*(true_cap - u), 2.0)
        error = abs(capacity_from_pair(first, second)/true_cap - 1)
        worst = max(worst, error)
assert worst < 1e-6

# Random arrivals that stick only on empty sites
n_sites = 1_000_000


def random_filling(arrivals_per_site):
    number = rng.poisson(arrivals_per_site*n_sites)
    hits = rng.integers(0, n_sites, number)
    return np.count_nonzero(np.bincount(hits, minlength=n_sites))/n_sites


fill1, fill2 = random_filling(0.7), random_filling(1.4)
fill_cap = capacity_from_pair(fill1, fill2)
# sampling error of each filling is below 5e-4, amplified about sixfold
assert abs(fill_cap - 1) < 0.015

# Worked example
t = 2.0                      # s
u1, u2 = 1.2, 1.8            # atoms/nm^2
U = capacity_from_pair(u1, u2)
x = (u2 - u1)/u1
k = -np.log(x)/t


def first_order(u):
    return k*(U - u)


assert abs(integrate_uptake(first_order, t) - u1) < 1e-8
assert abs(integrate_uptake(first_order, 2*t) - u2) < 1e-8
t99 = np.log(100)/k
assert abs(integrate_uptake(first_order, t99)/U - 0.99) < 1e-8

# Regime checks with rough values
lattice_nm = 0.65
pulse_torr, bulk_cd_torr = 1e-6, 1e-2
gas_K, surface_K = 500.0, 550.0
cd_mass = 112.41*const.atomic_mass
plane_sites = 2/lattice_nm**2
flux = (pulse_torr*const.torr
        / np.sqrt(2*np.pi*cd_mass*const.k*gas_K))*1e-18
sticking = k*U/flux
mass_ng_cm2 = U*1e14*cd_mass*1e12
assert U < plane_sites and 0 < sticking < 1
assert pulse_torr < bulk_cd_torr

# Error propagation
slope1, slope2 = -2*x/(1 - x)**2, 1/(1 - x)**2
h = 1e-5
numeric1 = (capacity_from_pair(u1 + h, u2)
            - capacity_from_pair(u1 - h, u2))/(2*h)
numeric2 = (capacity_from_pair(u1, u2 + h)
            - capacity_from_pair(u1, u2 - h))/(2*h)
assert abs(numeric1 - slope1) < 1e-5 and abs(numeric2 - slope2) < 1e-5


def amplification(free):
    return np.sqrt(1 + 4*free**2)/(1 - free)**2


def sampled_capacity(noise):
    return capacity_from_pair(u1 + noise*rng.standard_normal(200_000),
                              u2 + noise*rng.standard_normal(200_000))


# small noise, so that the first-order error formula applies
assert abs(sampled_capacity(0.002).std()/(0.002*amplification(x)) - 1) < 0.02
sigma = 0.02                 # atoms/nm^2, illustrative
sigma_U = sigma*amplification(x)
sample = sampled_capacity(sigma)

# Surface partly filled before the pulse
theta0 = 0.1
gain1 = integrate_uptake(first_order, t, theta0*U) - theta0*U
gain2 = integrate_uptake(first_order, 2*t, theta0*U) - theta0*U
prefilled = capacity_from_pair(gain1, gain2)
assert abs(prefilled - U*(1 - theta0)) < 1e-7

# Desorption during the pulse and during the purge
k_des, purge = 0.01, 5.0     # 1/s and s, illustrative


def with_desorption(duration):
    end = integrate_uptake(lambda u: k*(U - u) - k_des*u, duration)
    return integrate_uptake(lambda u: -k_des*u, purge, end)


desorbed = capacity_from_pair(with_desorption(t), with_desorption(2*t))
desorbed_formula = U*k/(k + k_des)*np.exp(-k_des*purge)
assert abs(desorbed - desorbed_formula) < 1e-7

# Shutter dead time shortens both pulses by the same amount
dead = 0.1                   # s, illustrative
delayed = capacity_from_pair(integrate_uptake(first_order, t - dead),
                             integrate_uptake(first_order, 2*t - dead))
e = np.exp(k*dead)
delayed_formula = U*(1 - x*e)**2/(1 - 2*x*e + x**2*e)
assert abs(delayed - delayed_formula) < 1e-7

# Same readings, but an atom needs its site and one given neighbour free;
# it fills one site, and atoms rearrange so that the filling stays random
U_pair = u1*u2/(2*u1 - u2)
k_pair = u1/(t*(U_pair - u1))


def pair_law(u):
    return k_pair*U_pair*(1 - u/U_pair)**2


assert abs(integrate_uptake(pair_law, t) - u1) < 1e-8
assert abs(integrate_uptake(pair_law, 2*t) - u2) < 1e-8

# Same readings, but a mobile precursor state feeds the empty sites
K = 0.5                      # Kisliuk parameter, illustrative


def kisliuk_integral(theta):
    return (1 - K)*theta - K*np.log(1 - theta)


U_kis = brentq(lambda c: kisliuk_integral(u2/c) - 2*kisliuk_integral(u1/c),
               u2*1.0001, 10*u2, xtol=1e-13)
q_kis = kisliuk_integral(u1/U_kis)/t


def kisliuk_law(u):
    theta = u/U_kis
    return U_kis*q_kis*(1 - theta)/(1 - theta + K*theta)


assert abs(integrate_uptake(kisliuk_law, t) - u1) < 1e-8
assert abs(integrate_uptake(kisliuk_law, 2*t) - u2) < 1e-8

# Longer pulses tell these three laws apart, with K fixed at its assumed value
longer = {n: [integrate_uptake(law, n*t)
              for law in (first_order, pair_law, kisliuk_law)]
          for n in (3, 8)}
for n in longer:
    assert abs(longer[n][0] - U*(1 - x**n)) < 1e-7


def percent(value):
    return 100*(value/U - 1)


print(f"worst relative error, integrated rate law: {worst:.1e}")
print(f"random arrivals: fillings {fill1:.4f}, {fill2:.4f}")
print(f"random arrivals: recovered capacity {fill_cap:.4f} (true 1)")
print(f"pulses: {t:.1f} s and {2*t:.1f} s")
print(f"readings u1, u2: {u1:.2f}, {u2:.2f} atoms/nm^2")
print(f"denominator 2 u1 - u2: {2*u1 - u2:.2f} atoms/nm^2")
print(f"saturation uptake U: {U:.3f} atoms/nm^2")
print(f"U as cadmium mass: {mass_ng_cm2:.1f} ng/cm^2")
print(f"free fraction x after first pulse: {x:.3f}")
print(f"filled fraction after second pulse: {u2/U:.3f}")
print(f"rate constant k: {k:.4f} 1/s")
print(f"pulse for 99% of U: {t99:.1f} s")
print(f"rough lattice constant: {lattice_nm:.2f} nm")
print(f"sites of ideal (001) plane: {plane_sites:.2f} per nm^2")
print(f"U / ideal plane sites: {U/plane_sites:.2f}")
print(f"rough gas, surface temperature: {gas_K:.0f}, {surface_K:.0f} K")
print(f"rough pulse pressure: {pulse_torr:.0e} Torr")
print(f"rough vapour pressure of bulk Cd: {bulk_cd_torr:.0e} Torr")
print(f"pulse / bulk vapour pressure: {pulse_torr/bulk_cd_torr:.0e}")
print(f"arrival flux: {flux:.2f} atoms/(nm^2 s)")
print(f"initial uptake rate k U: {k*U:.3f} atoms/(nm^2 s)")
print(f"implied initial sticking probability: {sticking:.2f}")
print(f"slopes dU/du1, dU/du2: {slope1:.2f}, {slope2:.2f}")
for free in (0.9, 0.5, 0.1):
    print(f"noise amplification at x={free:.1f}: {amplification(free):.2f}")
print(f"assumed noise per reading: {sigma:.3f} atoms/nm^2")
print(f"error of U, formula: {sigma_U:.3f} atoms/nm^2")
print(f"error of U, formula, relative: {100*sigma_U/U:.1f} %")
print(f"error of U, sampled: {sample.std():.3f} atoms/nm^2")
print(f"mean shift of U, sampled: {sample.mean() - U:.4f} atoms/nm^2")
print(f"assumed prefilled fraction: {theta0:.2f}")
print(f"recovered if prefilled: {prefilled:.3f} atoms/nm^2")
print(f"assumed desorption rate, purge: {k_des:.3f} 1/s, {purge:.1f} s")
print(f"recovered with desorption: {desorbed:.3f} atoms/nm^2")
print(f"shift by desorption: {percent(desorbed):+.1f} %")
print(f"assumed shutter dead time: {dead:.2f} s")
print(f"recovered with dead time: {delayed:.3f} atoms/nm^2")
print(f"shift by dead time: {percent(delayed):+.1f} %")
print(f"capacity if two sites needed: {U_pair:.3f} atoms/nm^2")
print(f"two-site against first-order U: {percent(U_pair):+.1f} %")
print(f"two-site rate constant: {k_pair:.4f} 1/s")
print(f"assumed Kisliuk parameter K: {K:.2f}")
print(f"capacity in Kisliuk law: {U_kis:.3f} atoms/nm^2")
print(f"Kisliuk against first-order U: {percent(U_kis):+.1f} %")
print(f"Kisliuk rate constant q: {q_kis:.4f} 1/s")
for n, (one, two, kis) in longer.items():
    print(f"uptake at {n*t:.0f} s, first order: {one:.3f} atoms/nm^2")
    print(f"uptake at {n*t:.0f} s, two-site: {two:.3f} atoms/nm^2")
    print(f"uptake at {n*t:.0f} s, Kisliuk: {kis:.3f} atoms/nm^2")
print("all good")
```

It prints:

```
worst relative error, integrated rate law: 4.0e-13
random arrivals: fillings 0.5032, 0.7532
random arrivals: recovered capacity 1.0000 (true 1)
pulses: 2.0 s and 4.0 s
readings u1, u2: 1.20, 1.80 atoms/nm^2
denominator 2 u1 - u2: 0.60 atoms/nm^2
saturation uptake U: 2.400 atoms/nm^2
U as cadmium mass: 44.8 ng/cm^2
free fraction x after first pulse: 0.500
filled fraction after second pulse: 0.750
rate constant k: 0.3466 1/s
pulse for 99% of U: 13.3 s
rough lattice constant: 0.65 nm
sites of ideal (001) plane: 4.73 per nm^2
U / ideal plane sites: 0.51
rough gas, surface temperature: 500, 550 K
rough pulse pressure: 1e-06 Torr
rough vapour pressure of bulk Cd: 1e-02 Torr
pulse / bulk vapour pressure: 1e-04
arrival flux: 1.48 atoms/(nm^2 s)
initial uptake rate k U: 0.832 atoms/(nm^2 s)
implied initial sticking probability: 0.56
slopes dU/du1, dU/du2: -4.00, 4.00
noise amplification at x=0.9: 205.91
noise amplification at x=0.5: 5.66
noise amplification at x=0.1: 1.26
assumed noise per reading: 0.020 atoms/nm^2
error of U, formula: 0.113 atoms/nm^2
error of U, formula, relative: 4.7 %
error of U, sampled: 0.116 atoms/nm^2
mean shift of U, sampled: 0.0082 atoms/nm^2
assumed prefilled fraction: 0.10
recovered if prefilled: 2.160 atoms/nm^2
assumed desorption rate, purge: 0.010 1/s, 5.0 s
recovered with desorption: 2.219 atoms/nm^2
shift by desorption: -7.5 %
assumed shutter dead time: 0.10 s
recovered with dead time: 2.498 atoms/nm^2
shift by dead time: +4.1 %
capacity if two sites needed: 3.600 atoms/nm^2
two-site against first-order U: +50.0 %
two-site rate constant: 0.2500 1/s
assumed Kisliuk parameter K: 0.50
capacity in Kisliuk law: 2.078 atoms/nm^2
Kisliuk against first-order U: -13.4 %
Kisliuk rate constant q: 0.3598 1/s
uptake at 6 s, first order: 2.100 atoms/nm^2
uptake at 6 s, two-site: 2.160 atoms/nm^2
uptake at 6 s, Kisliuk: 2.005 atoms/nm^2
uptake at 16 s, first order: 2.391 atoms/nm^2
uptake at 16 s, two-site: 2.880 atoms/nm^2
uptake at 16 s, Kisliuk: 2.078 atoms/nm^2
all good
```
